Saturation current of a transparent phosphorus-diffused silicon emitter

LECTURER: Put the ohmic contact of an n-type emitter at x = 0 and the emitter-side edge of the depletion region at x = W, held fixed with bias. The net donor density is Nd(x), q is the positive elementary charge, and forward bias is V > 0. Transparent means that no hole recombines between W and the contact. The claim is that injected holes carry the current density

J = J0 [exp(qV/kT) − 1], J0 = q/G, G = ∫₀ᵂ Nd(x) / [Dp(x) nie(x)²] dx.

Here Dp is the hole diffusivity and nie² = n0 p0 is the equilibrium product of the electron and hole densities. J counts as positive toward the contact, so J = −Jp, where Jp is the component along +x. G is the Gummel number in its weighted form.

STUDENT: A diffused profile has a built-in field. How can an integral over doping replace solving for drift and diffusion?

FIRST DERIVATION: QUASI-FERMI LEVELS

LECTURER: Drift and diffusion together are one gradient, that of the hole quasi-Fermi level EFp:

Jp = μp p dEFp/dx.

The densities obey

pn = nie² exp[(EFn − EFp)/kT].

Now take the majority electrons to be in equilibrium among themselves, so that EFn is flat. Define u = pn/nie². Then d(ln u)/dx = −(1/kT) dEFp/dx, and the Einstein relation μp kT = q Dp gives

Jp = −q Dp p d(ln u)/dx = −q Dp (nie²/n) du/dx.

STUDENT: But electrons flow through this emitter into the base. A flat EFn says they carry nothing.

LECTURER: Their current is Jn = μn n dEFn/dx, so the gradient is Jn/(μn n). At fixed Jn and n it tends to zero as μn grows. Flatness is that limit, and it is a premise here.

STUDENT: I still want to see the field.

LECTURER: At low injection n = n0, so u = p/p0. Let E be the effective field on holes, band-edge gradients included. Zero hole current in equilibrium requires μp p0 E = Dp dp0/dx, hence E = (kT/q) d(ln p0)/dx. Under bias, with the same E,

q μp p E − q Dp dp/dx = −q Dp p0 d(p/p0)/dx.

That is the previous expression, with the field contained in p0.

Without recombination, the steady hole current Jp does not depend on x. Divide by the weight and integrate:

Jp ∫₀ᵂ n/(Dp nie²) dx = −q [u(W) − u(0)].

The ohmic contact holds pn = nie², so u(0) = 1. With EFp flat across the depletion region, EFn − EFp = qV at its edge, so u(W) = exp(qV/kT). Therefore

J = −Jp = q [exp(qV/kT) − 1] / ∫₀ᵂ n/(Dp nie²) dx.

Low injection, quasi-neutrality and full ionisation give n = Nd, and the integral becomes G.

STUDENT: You put the answer into a clever variable. Would I get it without quasi-Fermi levels?

SECOND DERIVATION: COUNTING HOLES THAT GET ACROSS

LECTURER: Follow single holes. Divide the emitter into M steps of length a = W/M, with nodes k = 0, 1, …, M. Node 0 is the contact and node M is the depletion edge. A hole at node k hops to k + 1 at rate r(k) and to k − 1 at rate l(k).

In equilibrium, node k holds a p0 holes per unit area; call this P(k). Detailed balance makes the traffic on each bond equal in both directions:

P(k) r(k) = P(k+1) l(k+1) = c(k).

STUDENT: And what sets c(k)? You need diffusion somewhere.

LECTURER: In a uniform stretch, hops at rate r each way give a mean square displacement 2ra²t. Setting this equal to 2Dp t gives r = Dp/a², so the traffic is a p0 r = Dp p0/a. For a smooth profile, take c(k) = Dp p0/a at the midpoint of the bond and let a → 0 at the end.

Let h(k) be the probability that a hole at node k reaches the contact before the depletion edge. Then h(0) = 1 and h(M) = 0. Conditioning on the next hop gives

[r(k) + l(k)] h(k) = r(k) h(k+1) + l(k) h(k−1).

Multiply by P(k) and use detailed balance:

c(k) [h(k) − h(k+1)] = c(k−1) [h(k−1) − h(k)].

So c(k) [h(k) − h(k+1)] has the same value F on every bond. Dividing by c(k) and summing from k = 0 to M − 1 gives

1 = F Σ 1/c(k).

STUDENT: F is built from probabilities. Why is it a current?

LECTURER: In equilibrium, c(M−1) holes per unit area and time hop inward from the depletion edge. A fraction h(M−1) of them reaches the contact before returning. Their product is F, because h(M) = 0. In the other direction, c(0) holes enter from the contact and a fraction 1 − h(1) crosses, which is again F.

Bias multiplies the hole population at the depletion edge by exp(qV/kT), while the contact keeps its equilibrium population. Holes that return to their starting side carry no net current. For independent holes with unchanged hop rates, the net crossing rate is F [exp(qV/kT) − 1], so J0 = qF. As a → 0,

J0 = q / Σ [a/(Dp p0)] → q / ∫₀ᵂ dx/(Dp p0).

Insert p0 = nie²/Nd, and the denominator is G.

THE ERFC EMITTER

STUDENT: Then only the dose matters. I can forget the erfc.

LECTURER: You can if Dp nie² is constant, because it then leaves the integral. Otherwise G matters, and two profiles with equal dose can differ in G. Take a model emitter at 300 K with

Nd(x) = Ns erfc(x/L).

The assumed parameters are Ns = 10²⁰ cm⁻³, L = 200 nm, W = 400 nm and a constant Dp = 2 cm²/s. For band-gap narrowing, assume

nie² = ni² √(Nd/Nref), Nd ≥ Nref,

with assumed ni = 10¹⁰ cm⁻³ and Nref = 10¹⁷ cm⁻³. The lowest doping, at x = W, is 4.68 × 10¹⁷ cm⁻³, so the condition Nd ≥ Nref holds throughout. Since Nd/nie² = √(Nd Nref)/ni²,

G = [√(Ns Nref) L/(Dp ni²)] ∫₀^(W/L) √erfc(z) dz.

This gives G = 2.83 × 10⁻⁷ cm² s and J0 = 5.66 × 10⁻¹³ A/cm². Solving the hopping equations with M = 40 gives the same J0 within one part in a thousand.

STUDENT: Compare it with a uniform emitter of the same dose and width.

LECTURER: The dose is

Q = ∫₀ᵂ Nd dx = Ns L {(W/L) erfc(W/L) + [1 − exp(−W²/L²)]/√π},

or 1.13 × 10¹⁵ cm⁻². If nie were equal to ni everywhere, both emitters would have J0 = q Dp ni²/Q = 2.84 × 10⁻¹⁴ A/cm². With the narrowing model, the uniform emitter has Nd = Q/W and J0 = 4.77 × 10⁻¹³ A/cm², below the erfc value. The sign of the difference follows from the Cauchy–Schwarz inequality:

∫₀ᵂ √Nd dx ≤ √(W Q).

The uniform profile reaches the bound, so it has the larger G.

STUDENT: Does low injection survive a forward bias of 0.6 V?

LECTURER: In this model p/Nd = u nie²/Nd². Toward W, u rises and nie²/Nd² rises as Nd falls, so the ratio is largest at W. There it is 1.2 × 10⁻⁵. The hole current density is 0.00680 A/cm².

WHAT EACH ROUTE ASSUMES

STUDENT: So are these two proofs, or one proof in two costumes?

LECTURER: They share the physical setting: steady state, no recombination in the emitter, an ohmic contact at equilibrium, a depletion edge fixed at W, and a hole population there set by V. Both use Nd for the equilibrium electron density at the end. The transport arguments differ.

The first route assumes the quasi-Fermi current law, the Einstein relation for holes, a flat EFn, and an nie unchanged by bias. Low injection enters at its last step. Before that step, the formula contains the actual electron density n(x).

The second route assumes independent holes, local hops, detailed balance, and hop rates unchanged by bias. It needs low injection from the start, because the equilibrium rates are used under bias. It uses neither a quasi-Fermi level nor the Einstein relation.

STUDENT: And the statement I may keep?

LECTURER: Under these premises, the emitter profile enters J0 through one number, G. Equal G gives equal J0; equal dose does so when Dp nie² is the same constant in both emitters.